# Near-90-degree polarization rotation in weak reflection from a quantized Hall film: verification in Python

```python
"""Reflection from a free-standing film with Hall conductance e^2/h.

Result under test (normal incidence, incident field along x, vacuum outside):
    E_r = a(-a, 1)/(1+a^2),   E_t = (1, a)/(1+a^2),   a = fine-structure constant,
so the reflected polarization turns by -arctan(1/a) and R = a^2/(1+a^2).
Sheet law: J_x = sxx E_x + sxy E_y,  J_y = -sxy E_x + sxx E_y.
Conductances are in units e^2/h; the time factor is exp(-i w t).
delta = k d (eps-1)/2 measures the dielectric reflection of a film of thickness d.
The independent road integrates Maxwell's equations through a film of finite
thickness, with the Hall current spread over two surface layers.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm

alpha = const.fine_structure
Z0 = const.mu_0 * const.c
G0 = const.e**2 / const.h
assert abs(Z0 * G0 / 2 / alpha - 1) < 1e-8

CROSS = np.array([[0, -1], [1, 0]], dtype=complex)   # z cross E
ONE = np.eye(2, dtype=complex)


def layer(k, eps, gxx, gxy, width):
    """Propagate (Ex, Ey, Z0 Hx, Z0 Hy); gxx, gxy = Z0 * volume conductivity."""
    A = np.zeros((4, 4), dtype=complex)
    A[0, 3] = 1j * k
    A[1, 2] = -1j * k
    A[2, 0] = -gxy
    A[2, 1] = -1j * k * eps + gxx
    A[3, 0] = 1j * k * eps - gxx
    A[3, 1] = -gxy
    return expm(A * width)


def film(k, d, eps=1.0, sxx=0.0, sxy=1.0, n_exit=1.0):
    """Reflected and transmitted fields for unit incident field along x."""
    w = d / 6
    face = layer(k, eps, Z0 * G0 * sxx / 2 / w, Z0 * G0 * sxy / 2 / w, w)
    M = face @ layer(k, eps, 0, 0, 4 * w) @ face
    forward = np.vstack([ONE, CROSS])
    backward = np.vstack([ONE, -CROSS])
    outgoing = np.vstack([ONE, n_exit * CROSS])
    system = np.hstack([M @ backward, -outgoing])
    fields = np.linalg.solve(system, -M @ forward @ np.array([1, 0]))
    return fields[:2], fields[2:]


def azimuth(E):
    """Major-axis angle from x, degrees, between -90 and 90."""
    return np.degrees(0.5 * np.arctan2(2 * (E[0] * np.conj(E[1])).real,
                                       abs(E[0])**2 - abs(E[1])**2))


def ellipticity(E):
    """Angle whose tangent is minor axis / major axis, degrees."""
    s = 2 * abs((E[0] * np.conj(E[1])).imag) / power(E)
    return np.degrees(0.5 * np.arcsin(min(1.0, s)))


def power(E):
    return float(np.sum(abs(E)**2))


# Example inputs for a magnetic (Bi,Sb)2Te3 film. The permittivity is uncertain:
# 100 may be low below the polar phonons. At 290 the limiting thickness would be
# 8.0 nm and the ellipticity angle of the 6 nm film 36.8 degrees (lossless film,
# without the finite-gap term).
freq, d, eps = 0.3e12, 6e-9, 100.0
gap_meV, T_act, T_use, n_sub, P_in = 30.0, 1.0, 0.05, 3.5, 1e-3
k = 2 * np.pi * freq / const.c
photon_meV = const.h * freq / const.e * 1e3

# Ideal film: formula against the finite-thickness Maxwell solution
Er_formula = alpha * np.array([-alpha, 1]) / (1 + alpha**2)
Et_formula = np.array([1, alpha]) / (1 + alpha**2)
errors = []
for thickness in (d, d / 2):
    Er, Et = film(k, thickness)
    errors.append(max(np.max(abs(Er / Er_formula - 1)),
                      np.max(abs(Et / Et_formula - 1))))
assert errors[0] < 5 * k * d                 # only finite-thickness phases remain
assert abs(errors[0] / errors[1] - 2) < 0.02
Er, Et = film(k, d)
theta_r = -np.degrees(np.arctan(1 / alpha))
theta_t = np.degrees(np.arctan(alpha))
R = alpha**2 / (1 + alpha**2)
T = 1 / (1 + alpha**2)
assert abs(azimuth(Er) - theta_r) < 1e-4
assert abs(azimuth(Et) - theta_t) < 1e-4
assert abs(power(Er) / R - 1) < 1e-4 and abs(power(Et) - T) < 1e-8
assert abs(power(Er) + power(Et) - 1) < 1e-11
assert abs(np.vdot(Er, Et)) < 0.01 * alpha * np.sqrt(power(Er) * power(Et))

# Residual dissipative longitudinal conductance
s_test = 0.01
Er_s, _ = film(k, d, sxx=s_test)
theta_s = -np.degrees(np.arctan(1 / (s_test + alpha + alpha * s_test**2)))
assert abs(azimuth(Er_s) - theta_s) < 1e-3


# Dielectric polarization of the film (real eps, without the finite-gap term)
def turn_formula(delta):
    half = 0.5 * (np.arctan(alpha + delta) + np.arctan(alpha - delta))
    return np.degrees(half - np.pi / 2 if delta < alpha else half)


def reflectance_formula(delta):
    z2 = np.array([alpha + delta, alpha - delta])**2
    return float(np.mean(z2 / (1 + z2)))


delta = k * d * (eps - 1) / 2
Er_d, Et_d = film(k, d, eps)
assert abs(azimuth(Er_d) - turn_formula(delta)) < 2e-3
assert abs(power(Er_d) / reflectance_formula(delta) - 1) < 1e-3
assert abs(ellipticity(Er_d) - np.degrees(np.arctan(delta / alpha))) < 0.05
assert abs(abs(azimuth(Er_d)) + azimuth(Et_d) - 90) < 1e-6
d_limit = 2 * alpha / (k * (eps - 1))
Er_c, _ = film(k, d_limit, eps)
assert ellipticity(Er_c) > 44.5              # circular at the limiting thickness
Er_2, _ = film(k, 2 * d_limit, eps)
assert abs(azimuth(Er_2) - turn_formula(2 * alpha)) < 0.01

# Exit half-space of index n (no reflection from a back face)
Er_n, _ = film(k, d, n_exit=n_sub)
theta_n = -np.degrees(np.arctan(4 * alpha / (n_sub**2 - 1 + 4 * alpha**2)))
assert abs(azimuth(Er_n) / theta_n - 1) < 1e-3
n_45 = np.sqrt(1 + 4 * alpha - 4 * alpha**2)
assert abs(azimuth(film(k, d, n_exit=n_45)[0]) + 45) < 0.1

# Two uncoupled gapped Dirac surfaces, Kubo formula by diagonalization (half-gap = 1).
# Hybridization of the surfaces in a thin film would change the finite-gap values.
SX = np.array([[0, 1], [1, 0]], dtype=complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)


def dirac_sheet(x):
    """Hall and reactive longitudinal conductance of both surfaces, x = hw/gap."""
    w = 2 * x

    def integrand(q, hall):
        energy, U = np.linalg.eigh(q * SX + SZ)
        gap = energy[1] - energy[0]
        vx = U[:, 0].conj() @ SX @ U[:, 1]
        vy = U[:, 0].conj() @ SY @ U[:, 1]
        if hall:
            return 2 * q * (vx * np.conj(vy)).imag / (gap**2 - w**2)
        return w * q * (abs(vx)**2 + abs(vy)**2) / (gap * (gap**2 - w**2))

    values = [quad(integrand, 0, np.inf, args=(h,), epsabs=1e-10,
                   epsrel=1e-9, limit=200)[0] for h in (True, False)]
    return 2 * abs(values[0]), 2 * values[1]


x = photon_meV / gap_meV
hall_static, _ = dirac_sheet(0.0)
hall_w, reactive_w = dirac_sheet(x)
assert abs(hall_static - 1) < 1e-6
assert abs((hall_w / hall_static - 1) / (x**2 / 3) - 1) < 0.01
assert abs(reactive_w / (2 * x / 3) - 1) < 0.01

# Dielectric film and finite gap together
Er_all, Et_all = film(k, d, eps, sxx=-1j * reactive_w, sxy=hall_w)
assert abs(power(Er_all) + power(Et_all) - 1) < 1e-10
s_all = -1j * (delta / alpha + reactive_w)
a_all = alpha * hall_w
ratio = -(s_all * (1 + alpha * s_all) + alpha * hall_w**2) / hall_w
assert abs(Er_all[0] / Er_all[1] - ratio) < 1e-4
s_use = np.exp(-T_act / T_use)
T_limit = T_act / np.log(1 / alpha)


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("INPUTS (example values; film permittivity may be higher)")
show("frequency", freq / 1e12, "THz")
show("film thickness", d * 1e9, "nm")
show("relative permittivity of film", eps)
show("magnetic gap", gap_meV, "meV")
show("transport activation temperature", T_act, "K")
show("temperature of use", T_use, "K")
show("index of semi-infinite substrate for comparison", n_sub)
show("incident power", P_in * 1e3, "mW")
print("IDEAL FILM")
show("fine-structure constant alpha", alpha, "", ".7f")
show("Hall conductance e^2/h", G0 * 1e6, "microsiemens", ".4f")
show("vacuum impedance Z0", Z0, "ohm", ".3f")
show("wavelength", const.c / freq * 1e3, "mm")
show("reflected Ex/Ei", Er_formula[0], "", ".4e")
show("reflected Ey/Ei", Er_formula[1], "", ".4e")
show("reflected turn", theta_r, "deg", ".4f")
show("reflected turn", np.radians(theta_r), "rad", ".5f")
show("transmitted turn", theta_t, "deg", ".4f")
show("reflectance R", R, "", ".4e")
show("transmittance T", T, "", ".7f")
show("reflected power, y-polarized", P_in * Er_formula[1]**2 * 1e9, "nW")
show("reflected power, x-polarized", P_in * Er_formula[0]**2 * 1e12, "pW")
show("largest relative field error, full thickness", errors[0], "", ".2e")
show("largest relative field error, half thickness", errors[1], "", ".2e")
print("DIELECTRIC REFLECTION OF THE FILM")
show("delta", delta, "", ".4e")
show("delta/alpha", delta / alpha)
show("major-axis turn", azimuth(Er_d), "deg", ".4f")
show("ellipticity angle", ellipticity(Er_d), "deg", ".2f")
show("reflectance", power(Er_d), "", ".4e")
show("limiting thickness", d_limit * 1e9, "nm", ".2f")
show("ellipticity angle at limiting thickness", ellipticity(Er_c), "deg", ".2f")
show("major-axis turn at twice that thickness", azimuth(Er_2), "deg", ".3f")
print("FINITE GAP")
show("photon energy", photon_meV, "meV")
show("static Hall conductance of two surfaces", hall_static, "e^2/h", ".6f")
show("relative Hall correction", hall_w / hall_static - 1, "", ".2e")
show("reactive longitudinal conductance", reactive_w, "e^2/h", ".4f")
show("turn with dielectric and gap effects", azimuth(Er_all), "deg", ".4f")
show("ellipticity with both", ellipticity(Er_all), "deg", ".2f")
show("reflectance with both", power(Er_all), "", ".4e")
print("RESIDUAL CONDUCTANCE, TEMPERATURE, SUBSTRATE")
show("trial dissipative conductance", s_test, "e^2/h")
show("reflected turn with it", azimuth(Er_s), "deg", ".3f")
show("activated conductance at temperature of use", s_use, "e^2/h", ".1e")
show("temperature where it reaches alpha e^2/h", T_limit, "K", ".2f")
show("activation energy", const.k * T_act / const.e * 1e3, "meV", ".3f")
show("reflected turn on substrate", azimuth(Er_n), "deg", ".3f")
show("reflectance on substrate", power(Er_n), "", ".3f")
show("exit index that cuts turn to 45 deg", n_45, "", ".5f")
print("checks complete")
```

It prints:

```
INPUTS (example values; film permittivity may be higher)
frequency: 0.3 THz
film thickness: 6 nm
relative permittivity of film: 100
magnetic gap: 30 meV
transport activation temperature: 1 K
temperature of use: 0.05 K
index of semi-infinite substrate for comparison: 3.5
incident power: 1 mW
IDEAL FILM
fine-structure constant alpha: 0.0072974
Hall conductance e^2/h: 38.7405 microsiemens
vacuum impedance Z0: 376.730 ohm
wavelength: 0.9993 mm
reflected Ex/Ei: -5.3249e-05
reflected Ey/Ei: 7.2970e-03
reflected turn: -89.5819 deg
reflected turn: -1.56350 rad
transmitted turn: 0.4181 deg
reflectance R: 5.3249e-05
transmittance T: 0.9999468
reflected power, y-polarized: 53.25 nW
reflected power, x-polarized: 2.835 pW
largest relative field error, full thickness: 5.45e-05
largest relative field error, half thickness: 2.72e-05
DIELECTRIC REFLECTION OF THE FILM
delta: 1.8674e-03
delta/alpha: 0.2559
major-axis turn: -89.5819 deg
ellipticity angle: 14.35 deg
reflectance: 5.6735e-05
limiting thickness: 23.45 nm
ellipticity angle at limiting thickness: 45.00 deg
major-axis turn at twice that thickness: 0.418 deg
FINITE GAP
photon energy: 1.241 meV
static Hall conductance of two surfaces: 1.000000 e^2/h
relative Hall correction: 5.71e-04
reactive longitudinal conductance: 0.0276 e^2/h
turn with dielectric and gap effects: -89.5817 deg
ellipticity with both: 15.82 deg
reflectance with both: 5.7588e-05
RESIDUAL CONDUCTANCE, TEMPERATURE, SUBSTRATE
trial dissipative conductance: 0.01 e^2/h
reflected turn with it: -89.009 deg
activated conductance at temperature of use: 2.1e-09 e^2/h
temperature where it reaches alpha e^2/h: 0.20 K
activation energy: 0.086 meV
reflected turn on substrate: -0.149 deg
reflectance on substrate: 0.309
exit index that cuts turn to 45 deg: 1.01438
checks complete
```
